# Faraday Rotation of Molecules: Where Becquerel's Formula Fails

## What symmetry fixes, and what it leaves open

Let linearly polarized light of angular frequency $\omega$ travel a distance $L$ through a dilute gas, along a static field $\mathbf B=B\hat{\mathbf z}$. In an isotropic gas without damping, the mean polarizability to first order in $B$ must have the form

$$\alpha_{ij}=\alpha\,\delta_{ij}+i\beta\,\epsilon_{ijk}B_k ,$$

because $\epsilon_{ijk}$ is the one rank-three tensor, up to a factor, that is unchanged by all rotations. Absence of absorption makes $\alpha_{ij}$ Hermitian, so $\alpha$ and $\beta$ are real.

Fields vary as $e^{-i\omega t}$. The circular wave $(1,i,0)$ then turns counterclockwise about $\mathbf B$; call it $+$, and call $(1,-i,0)$ the $-$ wave. Acting on them with $\alpha_{ij}$ gives $\alpha_\pm=\alpha\mp\beta B$. With $N$ molecules per unit volume and no local-field correction, $n_\pm-1=N\alpha_\pm/2\epsilon_0$.

Light polarized along $x$ is an equal sum of the two waves. After the distance $L$ their phases are $\phi_\pm=n_\pm\omega L/c$. With $\bar\phi=(\phi_++\phi_-)/2$ and $\delta=(\phi_+-\phi_-)/2$,

$$\tfrac12(1,i)e^{i\phi_+}+\tfrac12(1,-i)e^{i\phi_-}=e^{i\bar\phi}(\cos\delta,\,-\sin\delta).$$

The polarization has turned by $\theta=-\delta$, counted positive when counterclockwise about $\mathbf B$:

$$\theta=\frac{\omega L}{2c}(n_--n_+)=VBL,\qquad V=\frac{\omega N\beta}{2\epsilon_0c}. \tag{1}$$

For electrons of charge $-e$ and mass $m$, the field enters their motion through the frequency $eB/m$. Dividing by $c$ gives an inverse length, so $V=(e/2mc)F$ with $F$ dimensionless. Symmetry and dimensions do not determine $F$. Becquerel's formula claims that it is fixed by the dispersion of the gas alone:

$$V_B=\frac{e}{2mc}\,\omega\frac{dn}{d\omega}=-\frac{e}{2mc}\,\lambda\frac{dn}{d\lambda}. \tag{2}$$

The misconception examined here is that (2) holds for every transparent gas without permanent magnetic moments.

## Where Becquerel's formula comes from

An electron under a force $\mathbf F$ obeys $m\ddot{\mathbf r}=\mathbf F-e\dot{\mathbf r}\times\mathbf B$. Go to a frame turning with angular velocity $\boldsymbol\Omega$, in which the velocity is $\mathbf v$ and the acceleration $\mathbf a$. To first order in $B$ and $\Omega$,

$$m\mathbf a=\mathbf F-e\mathbf v\times\mathbf B+2m\,\mathbf v\times\boldsymbol\Omega .$$

The last two terms cancel if $\boldsymbol\Omega=e\mathbf B/2m$. This is Larmor's theorem, with $\omega_L=eB/2m$. It removes the field from the problem if the binding force looks the same in the turning frame, that is, if it is symmetric about $\mathbf B$.

In that frame the $+$ wave has frequency $\omega-\omega_L$ and the $-$ wave $\omega+\omega_L$. Therefore $n_\pm(\omega)=n(\omega\mp\omega_L)$ and $n_--n_+=2\omega_L\,dn/d\omega$. Insertion into (1) gives (2).

The argument covers a many-electron closed-shell atom without spin-orbit coupling. The linear field term in its Hamiltonian is $\omega_L(L_z+2S_z)$, with the electron's $g$-factor taken as 2. The ground state is a spin singlet and light connects it only to singlets, on which the spin part gives zero. What remains, $\omega_LL_z$, commutes with the rest. The ground state has $L=0$ and does not shift, while excited states with $L_z=\pm\hbar$ shift by $\pm\hbar\omega_L$. For the $+$ wave, a level at excitation energy $E_n$ contributes in proportion to

$$\frac1{E_n+\hbar\omega_L-\hbar\omega}+\frac1{E_n-\hbar\omega_L+\hbar\omega},$$

which is the field-free expression taken at $\omega-\omega_L$.

## The counter-example

Give each molecule one electron, bound harmonically to clamped nuclei with frequency $\omega_\parallel$ along a molecular axis $\mathbf d$ and $\omega_\perp$ across it. The axes point at random. For a fixed molecule with force-constant matrix $K$,

$$m\ddot{\mathbf r}=-K\mathbf r-e\mathbf E-e\dot{\mathbf r}\times\mathbf B .$$

Put $\dot{\mathbf r}=-i\omega\mathbf r$, $\omega_c=eB/m=2\omega_L$ and $X\mathbf r=\mathbf r\times\hat{\mathbf z}=(y,-x,0)$. Then

$$\left(\frac Km-\omega^2-i\omega\omega_cX\right)\mathbf r=-\frac em\mathbf E .$$

Let $G=(K/m-\omega^2)^{-1}$. Since the dipole is $-e\mathbf r$, expansion of the inverse to first order in the field gives the polarizability

$$\frac{e^2}{m}\left(G+i\omega\omega_c\,GXG\right). \tag{3}$$

This requires $\omega\omega_c$ to be small compared with the distances $|\omega_a^2-\omega^2|$ from the resonances.

With $u_a=1/(\omega_a^2-\omega^2)$ and $\Delta=u_\parallel-u_\perp$, the field-free response is $G=u_\perp+\Delta\,\mathbf d\mathbf d^T$. Because $X=\hat{\mathbf x}\hat{\mathbf y}^T-\hat{\mathbf y}\hat{\mathbf x}^T$,

$$\begin{aligned}(GXG)_{xy}&=G_{xx}G_{yy}-G_{xy}^2\\&=(u_\perp+\Delta d_x^2)(u_\perp+\Delta d_y^2)-\Delta^2d_x^2d_y^2\\&=u_\perp^2+u_\perp\Delta(d_x^2+d_y^2).\end{aligned}$$

The mean of $d_x^2$ over directions is $1/3$, and likewise for $d_y^2$. The average is therefore

$$u_\perp^2+\tfrac23u_\perp(u_\parallel-u_\perp)=\tfrac13\left(u_\perp^2+2u_\parallel u_\perp\right).$$

Comparison of (3) with $\alpha_{xy}=i\beta B$ gives $\beta=(e^3\omega/3m^2)(u_\perp^2+2u_\parallel u_\perp)$, and (1) becomes

$$V=\frac{Ne^3\omega^2}{6\epsilon_0m^2c}\left(u_\perp^2+2u_\parallel u_\perp\right).$$

For Becquerel's value, the mean polarizability is $\alpha=(e^2/3m)(u_\parallel+2u_\perp)$. Since $du_a/d\omega=2\omega u_a^2$, $dn/d\omega=(N/2\epsilon_0)(2e^2\omega/3m)(u_\parallel^2+2u_\perp^2)$, so

$$V_B=\frac{Ne^3\omega^2}{6\epsilon_0m^2c}\left(u_\parallel^2+2u_\perp^2\right),\qquad \gamma\equiv\frac V{V_B}=\frac{u_\perp^2+2u_\parallel u_\perp}{u_\parallel^2+2u_\perp^2}. \tag{4}$$

The factor $\gamma$ is the magneto-optic anomaly. It equals 1 for $u_\parallel=u_\perp$, but not in general.

The two sums have different physical origins. Light drives the electron along one principal direction with response $u_a$. The magnetic force then pushes it sideways, where it responds with $u_b$. Rotation therefore contains products of the responses along two different principal directions, whereas the slope of the refractive index contains the square of each response. The term $u_\perp^2$ in the numerator of (4) is such a product too: it belongs to the two directions across the axis, whose responses are equal.

### Numbers

Take the round model values $\hbar\omega_\parallel=10$ eV, $\hbar\omega_\perp=14$ eV, $N=2.5\times10^{25}\ \mathrm{m^{-3}}$, $B=1$ T and $L=1$ m. At 500 nm the photon energy is 2.4797 eV, whose square is 6.149 eV². With frequencies expressed as energies,

$$u_\parallel=\frac1{100-6.149}=0.010655\ \mathrm{eV^{-2}},\qquad u_\perp=\frac1{196-6.149}=0.005267\ \mathrm{eV^{-2}}.$$

Their ratio is $r=u_\parallel/u_\perp=2.023$, and

$$\gamma=\frac{1+2r}{r^2+2}=\frac{5.046}{6.092}=0.828 .$$

For the absolute size, $n-1=N\alpha/2\epsilon_0=(Ne^2/6\epsilon_0m)(u_\parallel+2u_\perp)$, which is $1.217\times10^{-4}$ at 500 nm. Dividing the slope found above by this expression gives

$$\omega\frac{dn}{d\omega}=(n-1)\,\frac{2\omega^2(u_\parallel^2+2u_\perp^2)}{u_\parallel+2u_\perp}=1.217\times10^{-4}\times0.0981=1.194\times10^{-5}.$$

With $e/2mc=293.3$ rad/(T m), $V_B=3.50\times10^{-3}$ rad/(T m). The actual constant is $0.828$ times this, $V=2.90\times10^{-3}$ rad/(T m), and the plane of polarization turns by 0.166°. Becquerel's formula overestimates the rotation by about 21% of its actual value.

The ratio is 0.842 in the static limit, 0.837 at 800 nm and 0.799 at 300 nm. This trend follows from (4). Below both resonances $r=(\omega_\perp^2-\omega^2)/(\omega_\parallel^2-\omega^2)$ grows with $\omega$ when $\omega_\parallel<\omega_\perp$, while

$$\frac{d\gamma}{dr}=\frac{2(r^2+2)-2r(1+2r)}{(r^2+2)^2}=-\frac{2(r-1)(r+2)}{(r^2+2)^2}$$

is negative for $r>1$. Approaching the lower resonance makes the response more unequal.

### How Larmor's theorem fails

Let the molecular axis lie along $x$, perpendicular to $\mathbf B$, and switch off the light. The equations of motion are

$$(\omega_x^2-\omega^2)x=i\omega\omega_cy,\qquad(\omega_y^2-\omega^2)y=-i\omega\omega_cx .$$

Eliminating $x$ and $y$ gives $(\omega_x^2-\omega^2)(\omega_y^2-\omega^2)=\omega^2\omega_c^2$. If $\omega_x=\omega_y$, the roots are displaced by $\pm\omega_L$ to first order. If they differ, set $\omega^2=\omega_x^2+\eta$. To leading order $\eta(\omega_x^2-\omega_y^2)=\omega_x^2\omega_c^2$, and since $\omega-\omega_x\approx\eta/2\omega_x$,

$$\omega-\omega_x\approx\frac{\omega_x\omega_c^2}{2(\omega_x^2-\omega_y^2)} .$$

This needs $\omega_x\omega_c\ll|\omega_x^2-\omega_y^2|$. At 1 T, $\hbar\omega_L=5.79\times10^{-5}$ eV, but the 10 eV mode moves by $-6.98\times10^{-10}$ eV. The Larmor shift linear in $B$ has gone; the rotation linear in $B$ has not. The field still adds a small sideways motion, a quarter period out of phase, to each oscillation that the light drives along $x$ or $y$.

If instead the axis is held along $\mathbf B$, the binding is symmetric about the field. Then $(GXG)_{xy}=u_\perp^2$, and Becquerel's formula holds to first order with the index for light polarized across the axis. Full spherical symmetry is thus sufficient but not necessary.

## The correct general statement

Consider any number of electrons per molecule, bound and coupled by harmonic forces, with clamped nuclei, no damping, no permanent magnetic moment and random orientations. Let $W_n$ be the real $3\times3$ matrix that gives the field-free displacement of electron $n$ when all electrons feel the same oscillating force per unit mass. Then, to first order in $B$ and away from resonances,

$$V=\gamma V_B,\qquad \gamma=\frac{\sum_n\frac12\left[(\operatorname{tr}W_n)^2-\operatorname{tr}W_n^2\right]}{\sum_n\operatorname{tr}(W_n^TW_n)},\qquad-\tfrac12\le\gamma\le1, \tag{5}$$

and $\gamma=1$ if and only if every $W_n$ is a multiple of the unit matrix. For one electron with principal frequencies $\omega_x,\omega_y,\omega_z$, this reduces to

$$\gamma=\frac{u_xu_y+u_yu_z+u_zu_x}{u_x^2+u_y^2+u_z^2}. \tag{6}$$

### Proof of the formula

Stack the displacements of all electrons into one column, and let $P$ be the stack of unit matrices that applies the same field to each. Equation (3) becomes

$$\frac{e^2}{m}P^T\left(G+i\omega\omega_cG\mathcal XG\right)P,$$

where $G=(K/m-\omega^2)^{-1}$ now includes all couplings and $\mathcal X$ applies $X$ to each electron. The blocks of $GP$ are the matrices $W_n$. Since $K$ is symmetric, so is $G$, and the field term contains $\sum_nW_n^TXW_n$. Its $xy$ element is a sum of minors:

$$(W_n^TXW_n)_{xy}=(W_n)_{xx}(W_n)_{yy}-(W_n)_{yx}(W_n)_{xy}.$$

Turning the molecule by $R$ replaces $W_n$ by $RW_nR^T$. On averaging over all $R$, the $xy$, $yz$ and $zx$ principal minors have equal means, because the axes can be exchanged cyclically by a rotation. Their sum is the invariant $q_n=\frac12[(\operatorname{tr}W_n)^2-\operatorname{tr}W_n^2]$. Each mean is therefore $q_n/3$, so $\beta=(e^3\omega/3m^2)\sum_nq_n$.

For the dispersion, $dG/d\omega=2\omega G^2$. Hence $d(P^TGP)/d\omega=2\omega\sum_nW_n^TW_n$, and the orientation average of this matrix is one third of its trace times the unit matrix. Insertion in (1) and (2) gives

$$V=\frac{Ne^3\omega^2}{6\epsilon_0m^2c}\sum_nq_n,\qquad V_B=\frac{Ne^3\omega^2}{6\epsilon_0m^2c}\sum_n\operatorname{tr}(W_n^TW_n),$$

whose ratio is (5).

### Proof of the bounds

Split $W_n=S+A$ into symmetric and antisymmetric parts, and write $\|M\|^2=\operatorname{tr}(M^TM)$. Because $\operatorname{tr}(SA)=0$ and $\operatorname{tr}A^2=-\|A\|^2$,

$$q_n=\tfrac12\left[(\operatorname{tr}S)^2-\|S\|^2+\|A\|^2\right],\qquad\|W_n\|^2=\|S\|^2+\|A\|^2 .$$

Let $s_1,s_2,s_3$ be the eigenvalues of $S$. Then

$$\|W_n\|^2-q_n=\tfrac12\left[3\|S\|^2-(\operatorname{tr}S)^2+\|A\|^2\right]=\tfrac12\sum_{a<b}(s_a-s_b)^2+\tfrac12\|A\|^2\ge0,$$

$$q_n+\tfrac12\|W_n\|^2=\tfrac12(\operatorname{tr}S)^2+\|A\|^2\ge0 .$$

Summing over electrons proves both bounds. The first line vanishes for every electron only if $A=0$ and the three eigenvalues agree, which is the stated condition for $\gamma=1$.

In a numerical test, 200 random stable systems of three coupled electrons obeyed the bounds and agreed with (5) within the numerical tolerance. Their ratios ranged from $-0.314$ to $0.985$; these are sample values, not limits.

The classical treatment is sufficient for this model. Heisenberg's equations for harmonic binding in a uniform field are linear and have the same form as the classical ones, so the expectation values respond identically. For an oscillator with three different frequencies, a quantum sum over states gave the same numerator of (6) as the classical formula, 58.7302 atomic units.

## Limits and a misleading symmetry

For one oscillator below all its resonances, every $u_a$ is positive, so $0<\gamma\le1$. If motion is possible along one line only, two of the $u_a$ vanish and $\gamma=0$. The gas still has dispersion, but the sideways magnetic force cannot move the electron. For equal response in a plane and none across it, $\gamma=1/2$.

Between resonances the ratio can be negative. By the second inequality, one oscillator reaches $\gamma=-1/2$ when $u_x+u_y+u_z=0$. In the example this means

$$\frac2{196-\varepsilon^2}=\frac1{\varepsilon^2-100},\qquad \varepsilon^2=132,\qquad \varepsilon=11.49,$$

where $\varepsilon$ is the photon energy in eV. The mean polarizability vanishes there, although its slope does not, and the rotation is opposite to Becquerel's prediction. The result assumes that damping is negligible at that frequency.

For one axial oscillator, the deficit can be found from its polarizability. With mean $\bar\alpha$ and difference $\Delta\alpha=\alpha_\parallel-\alpha_\perp$, the principal values are $\bar\alpha+\frac23\Delta\alpha$ and, twice, $\bar\alpha-\frac13\Delta\alpha$. Their squares add up to $3\bar\alpha^2+\frac23\Delta\alpha^2$. Two of the three differences in the first inequality equal $\Delta\alpha$ in magnitude, so

$$1-\gamma=\frac{\Delta\alpha^2}{3\bar\alpha^2+\frac23\Delta\alpha^2}.$$

At 500 nm, $\alpha_\parallel=7.890$ and $\alpha_\perp=3.900$ atomic units. Thus $\bar\alpha=5.230$, $\Delta\alpha=3.990$, and the deficit is $15.92/92.67=0.172$. For weak anisotropy it is of second order in $\Delta\alpha/\bar\alpha$.

This relation must not be applied to the total polarizability of a molecule with several oscillators. Place four independent axial oscillators along tetrahedral bond directions $\mathbf d_b$. Since $\sum_b\mathbf d_b\mathbf d_b^T=\frac43\mathbf 1$, the total polarizability is isotropic. Yet each bond contributes the same $q_n$ and the same $\|W_n\|^2$, so their ratio is that of a single bond: 0.828 at 500 nm. An isotropic total does not make the binding of each electron symmetric about the field.

Both bounds in (5) are proved for harmonic binding only. The electrons of a real molecule are not harmonically bound, and nothing here proves that its Verdet constant must lie below Becquerel's value, or that $\gamma$ stays above $-\tfrac12$. What carries over is the loss of the premise: where the binding is not symmetric about the field, Larmor's theorem no longer ties the rotation to the dispersion, and $\gamma$ has to be calculated or measured. The values for all cases treated are collected in the numerical output below.

## Numbers as computed

```
Binding energy along axis: 10.0 eV
Binding energy across axis: 14.0 eV
Number density: 2.50e+25 m^-3
Field: 1.0 T, path: 1.0 m
e/(2mc): 293.340 rad/(T m)
Larmor energy hbar*wL: 5.7884e-05 eV
300 nm: photon energy 4.1328 eV, n-1 = 1.33498e-04
  Becquerel V_B = 1.19680e-02 rad/(T m)
  actual V = 9.55789e-03 rad/(T m), gamma = 0.79862
500 nm: photon energy 2.4797 eV, n-1 = 1.21731e-04
  Becquerel V_B = 3.50256e-03 rad/(T m)
  actual V = 2.90099e-03 rad/(T m), gamma = 0.82825
800 nm: photon energy 1.5498 eV, n-1 = 1.18210e-04
  Becquerel V_B = 1.28176e-03 rad/(T m)
  actual V = 1.07280e-03 rad/(T m), gamma = 0.83697
Static limit of gamma: 0.84224
Rotation at 500 nm: 2.90099e-03 rad = 0.16621 degrees
500 nm, isotropic oscillator at 12 eV: gamma = 1.000000
Axis held along B, actual/Larmor: 1.000000
Random axes, actual/Larmor: 0.828251
Isotropic 12 eV mode shift: 5.7884e-05 eV
Anisotropic 10 eV mode shift, axis across B: -6.980e-10 eV
Line oscillator: gamma = 0.0000
Plane oscillator: gamma = 0.5000
500 nm polarizability along axis: 7.8897 a.u.
500 nm polarizability across axis: 3.9002 a.u.
500 nm deficit 1-gamma: 0.17175
Between resonances, 11.4891 eV: gamma = -0.50000
Tetrahedral bonds: relative anisotropy below 1e-12: True
Tetrahedral bonds, 500 nm: gamma = 0.82825
Random coupled three-electron systems: 200
  gamma from -0.314 to 0.985
Quantum pair sum: 58.7302 a.u.
Classical pair sum: 58.7302 a.u.
```
